# Vibrational Entropy Difference Between Two Harmonic Phases at High Temperature

Two phases of an alloy, $\alpha$ and $\beta$, contain the same $N$ atoms: equal numbers of each element, arranged differently. How much does the vibration of the atoms favour one phase over the other when the crystal is hot?

Each phase is treated as a mechanically stable harmonic solid at fixed volume, in one fixed atomic arrangement. Entropy from the choice among arrangements is counted separately. The three uniform translations are removed, leaving $M=3N-3$ modes with positive angular frequencies $\omega_i$ in each phase. The two phases therefore have equal numbers of modes; their volumes may differ. SI quantities are used, with entropies quoted in units of $k_B$. We write $\Delta X=X_\beta-X_\alpha$ and $x=\hbar\omega/(k_BT)$.

## (a) What is the entropy of one mode?

**Solution.** The levels are $E_n=\hbar\omega(n+\tfrac12)$. The zero-point energy cancels from the normalized probabilities, and the geometric series gives

$$p_n=(1-e^{-x})e^{-nx},\qquad n=0,1,2,\ldots$$

With $\ln p_n=-nx+\ln(1-e^{-x})$, the entropy $s=S/k_B=-\sum_n p_n\ln p_n$ is

$$s=x\langle n\rangle-\ln(1-e^{-x}).$$

Using $\sum_n nq^n=q/(1-q)^2$ with $q=e^{-x}$, we have $\langle n\rangle=q/(1-q)=1/(e^x-1)$. Hence

$$s(x)=\frac{x}{e^x-1}-\ln(1-e^{-x}).$$

For $x\gg1$ this becomes $(1+x)e^{-x}$: a cold mode is frozen in its ground state and has almost no entropy.

## (b) What remains at high temperature, and how large is the error?

**Solution.** Put $y=x/2$. The identities

$$\frac{x}{e^x-1}=y\coth y-y,\qquad 1-e^{-x}=2e^{-y}\sinh y$$

turn the entropy into

$$s=y\coth y-\ln(2\sinh y).$$

From $\sinh y/y=1+y^2/6+y^4/120+\cdots$,

$$\ln\frac{\sinh y}{y}=\frac{y^2}{6}+\left(\frac1{120}-\frac1{72}\right)y^4+\cdots
=\frac{y^2}{6}-\frac{y^4}{180}+\cdots.$$

Since $y\coth y=y\,d(\ln\sinh y)/dy$, differentiation gives $y\coth y=1+y^2/3-y^4/45+\cdots$. Substituting $y=x/2$,

$$y\coth y=1+\frac{x^2}{12}-\frac{x^4}{720}+\cdots,\qquad
\ln(2\sinh y)=\ln x+\frac{x^2}{24}-\frac{x^4}{2880}+\cdots,$$

and the difference is

$$s=1-\ln x+\frac{x^2}{24}-\frac{x^4}{960}+\cdots.$$

A bound that does not rely on the series follows from the remainder $r=s-1+\ln x$. Differentiating $s$,

$$\frac{ds}{dy}=\coth y-\frac{y}{\sinh^2y}-\coth y=-\frac{y}{\sinh^2y}.$$

Because $dy/dx=1/2$ and $xy/2=y^2$,

$$\frac{dr}{dx}=\frac1x-\frac{y}{2\sinh^2y}
=\frac1x\left(1-\frac{y^2}{\sinh^2y}\right).$$

This is not negative, since $\sinh y\ge y$. For the other side, use $\sinh y=y\prod_{n\ge1}[1+y^2/(n^2\pi^2)]$, together with $\ln(1+z)\le z$ and $\sum_n n^{-2}=\pi^2/6$:

$$\ln\frac{\sinh y}{y}\le\frac{y^2}{6}
\quad\Rightarrow\quad
\frac{y^2}{\sinh^2y}\ge e^{-y^2/3}\ge1-\frac{y^2}{3}.$$

Thus $0\le dr/dx\le x/12$. As $r\to0$ when $x\to0$, integration gives, for every $x>0$,

$$0\le r(x)\le\frac{x^2}{24}.$$

At $x=1$ the entropy is $1.04065$, the leading form gives $1$, and the bound allows an error of $0.04167$. For the entropy of a single mode, the classical form is thus within 4% when $k_BT$ merely equals the vibrational quantum.

## (c) What is the entropy difference between the phases?

**Solution.** Sum the leading form over each phase:

$$\frac{S}{k_B}\simeq\sum_{i=1}^{M}\left[1+\ln\frac{k_BT}{\hbar\omega_i}\right].$$

On subtraction, the $M$ constants and the $M$ terms in $\ln(k_BT/\hbar)$ cancel because $M$ is the same in both phases. What remains is

$$\boxed{\Delta S_\infty=k_B\sum_{i=1}^{M}\ln\frac{\omega_i^\alpha}{\omega_i^\beta}}$$

Call the phase with the smaller product of frequencies the softer one. In the high-temperature limit it has the larger entropy, because its atoms together explore a larger volume of configuration space at the same temperature. When some modes are frozen, the order can be reversed. No mode of $\alpha$ needs to resemble its partner in $\beta$: the sum is the logarithm of a ratio of two products, so any pairing gives the same value.

Let $D$ be the mass-weighted force-constant matrix, whose eigenvalues are $\omega_i^2$ and three zeros. The $x^2/24$ terms then give the leading correction

$$\Delta S=\Delta S_\infty+\frac{\hbar^2}{24k_BT^2}\,\Delta(\mathrm{Tr}\,D)+\cdots,$$

and the bound from (b) gives, at any temperature,

$$-\sum_i\frac{(x_i^\alpha)^2}{24}\le\frac{\Delta S-\Delta S_\infty}{k_B}\le\sum_i\frac{(x_i^\beta)^2}{24}.$$

Equal mode number is essential. One unmatched mode contributes $k_B[1+\ln(k_BT/\hbar\omega)]$, which grows by $k_B\ln2=0.6931\,k_B$ at each doubling of $T$, so no finite limit exists. A soft mode with $\omega\to0$ also spoils the result, because the harmonic potential then no longer confines the motion. "High temperature" thus means hot compared with the vibrational quanta, yet cool enough for the harmonic description to hold.

## (d) What happens to energy and free energy, and could calorimetry find the same entropy?

**Solution.** The mean energy of a mode is

$$u=\hbar\omega\left(\langle n\rangle+\tfrac12\right)=\frac{\hbar\omega}{2}\coth\frac x2
=k_BT\left(1+\frac{x^2}{12}+\cdots\right).$$

The terms $k_BT$ cancel between the phases, so

$$\Delta U_{\rm vib}\simeq\frac{\hbar^2}{12k_BT}\Delta(\mathrm{Tr}\,D)\to0.$$

Subtracting $T\Delta S$ from (c), and using $1/12-1/24=1/24$,

$$\Delta F_{\rm vib}\simeq-T\Delta S_\infty+\frac{\hbar^2}{24k_BT}\Delta(\mathrm{Tr}\,D).$$

The zero-point energy is included here. It does not survive as a separate constant, because the thermal energy contains a term $-\hbar\omega/2$ per mode that cancels it.

For calorimetry, the heat capacity of one mode at fixed volume is

$$\frac{C}{k_B}=T\frac{ds}{dT}=-x\frac{ds}{dx}=\frac{(x/2)^2}{\sinh^2(x/2)}.$$

Each phase, in its one arrangement, has $S(0)=0$. Integrating $dS=C\,dT/T$ therefore gives

$$\int_0^\infty\frac{C_\beta-C_\alpha}{T}\,dT=\Delta S_\infty.$$

The integral converges: the heat capacities vanish exponentially at low $T$ for a finite set of positive frequencies, and their difference falls at least as fast as $1/T^2$ at high $T$. Both phases end with heat capacity $Mk_B$, but the softer one approaches it earlier on average, when temperature is measured on a logarithmic scale. A measurement at constant pressure would also include the effect of thermal expansion.

## (e) Do the atomic masses matter?

**Solution.** Let $\Phi$ be the matrix of force constants and $\mathcal M$ the diagonal mass matrix, so that $D=\mathcal M^{-1/2}\Phi\mathcal M^{-1/2}$. Write pdet for the product of nonzero eigenvalues. To handle the three zeros, add a small $\epsilon\mathcal M$ to $\Phi$:

$$\det(\Phi+\epsilon\mathcal M)=\det\mathcal M\,\det(D+\epsilon)
\simeq\det\mathcal M\;\epsilon^3\,\mathrm{pdet}\,D.$$

Now evaluate the left side in another way. The normalized translations of $\Phi$ have amplitude $1/\sqrt N$ on every atom. Within their space $\mathcal M$ is $m_{\rm tot}/N$ times the $3\times3$ unit matrix, where $m_{\rm tot}$ is the total mass. Coupling to the other directions changes the determinant only at higher order in $\epsilon$, so

$$\det(\Phi+\epsilon\mathcal M)\simeq\epsilon^3\left(\frac{m_{\rm tot}}N\right)^3\mathrm{pdet}\,\Phi.$$

Equating the two forms,

$$\mathrm{pdet}\,D=\frac{(m_{\rm tot}/N)^3}{\prod_i m_i^3}\,\mathrm{pdet}\,\Phi.$$

The mass factor is the same in both phases. Since $\prod_i\omega_i=(\mathrm{pdet}\,D)^{1/2}$,

$$\Delta S_\infty=\frac{k_B}{2}\ln\frac{\mathrm{pdet}\,\Phi_\alpha}{\mathrm{pdet}\,\Phi_\beta}.$$

The limiting difference depends on force constants alone. Masses enter through the quantum correction, and so affect how the limit is approached.

## (f) Can the entropy be estimated by counting bonds?

Take an fcc crystal in a cubic periodic cell, with one unstretched spring of stiffness $K_b$ per nearest-neighbour bond. There are $6N$ bonds.

**Solution.** Multiplying every spring by $\lambda$ multiplies all $3N-3$ nonzero eigenvalues of $\Phi$ by $\lambda$. Differentiating $\ln\mathrm{pdet}\,\Phi$ with respect to $\ln\lambda$ gives

$$\sum_b\frac{\partial\ln\mathrm{pdet}\,\Phi}{\partial\ln K_b}=3N-3.$$

If all springs are equal, symmetry makes all bonds equivalent, and each contributes $g=(3N-3)/(6N)$. Expand both phases about this uniform crystal, to first order in the stiffness contrast. The reference stiffness cancels because both phases have $6N$ bonds:

$$\Delta S_\infty\simeq-\frac{k_Bg}{2}\left[\sum_b\ln K_b^\beta-\sum_b\ln K_b^\alpha\right].$$

For an A$_3$B alloy let there be $n$ AB bonds per atom. Counting bond ends on A atoms gives $2n_{AA}+n=12\times\tfrac34=9$; those on B atoms give $2n_{BB}+n=3$. A change $\Delta n$ thus changes both $n_{AA}$ and $n_{BB}$ by $-\Delta n/2$, so

$$\frac{\Delta S_\infty}{Nk_B}\simeq-\frac g2\,\Delta n\,
\ln\frac{K_{AB}}{\sqrt{K_{AA}K_{BB}}}.$$

At this order, losing AB bonds raises the entropy if $K_{AB}$ exceeds the geometric mean of the other two stiffnesses, and lowers it if $K_{AB}$ is smaller.

## (g) How large is the effect when an A$_3$B alloy disorders?

Let $\alpha$ be the ordered L1$_2$ arrangement and $\beta$ a random one, in a cell of 256 atoms with 64 B atoms and 765 modes. Take $K_{AA}=28$, $K_{AB}=40$, $K_{BB}=34$ N/m and masses of 64 and 197 u. The masses are close to those of copper and gold. The stiffnesses are round, illustrative values, and the stiffer AB spring is an assumption. The same springs are used in both phases.

**Solution.** The ordered crystal has $3.000$ AB bonds per atom; the mean over twelve random arrangements is $2.271$, so $\Delta n=-0.729$. With $g=765/1536=0.498$ and $\ln(40/\sqrt{28\times34})=0.260$, bond counting gives

$$\frac{\Delta S_\infty}{Nk_B}\simeq\tfrac12(0.498)(0.729)(0.260)=0.047.$$

The full frequencies, averaged over the same arrangements, give

$$\frac{\Delta S_\infty}{N}=0.048\,k_B\text{ per atom}=0.40\ \mathrm{J/(mol\,K)},$$

with a standard error of $0.0016\,k_B$. Bond counting is thus about 2% below the full result. A 108-atom cell gives $0.0483\pm0.0008\,k_B$, so these samples do not resolve a size effect. A small one exists. The exact average over random arrangements is $2.25N/(N-1)$ AB bonds per atom, and $g$ rises towards $\tfrac12$, so bond counting gives 0.0469 for 108 atoms, 0.0479 for 256 atoms and 0.0487 for a large crystal. For the first random arrangement alone, the logarithmic sum and the heat-capacity integral of (d) both give $0.037897\,k_B$ per atom. Its distance from the mean reflects the scatter between arrangements in a small cell.

The full harmonic entropy approaches the limit as follows:

| $T$ (K) | $\Delta S/N$ ($k_B$) | Shortfall relative to limit |
|---:|---:|---:|
| 50 | 0.0116 | 76% |
| 100 | 0.0309 | 36% |
| 300 | 0.0457 | 5% |
| 650 | 0.0476 | 1% |

At 300 K and above the shortfall is close to the trace term of (c); at 100 K and below, higher terms matter and the trace term alone overstates it. The final approach is from below because $\mathrm{Tr}\,D$ is smaller in the random phase. The trace adds, for each atom, the stiffness of its bonds divided by its mass. Per atom of the alloy, the A sites carry $28(9-n)+40n=252+12n$ N/m and the B sites $34(3-n)+40n=102+6n$ N/m. Both fall when $n$ falls. The values at 50 K belong to this finite set of modes; a larger crystal has lower acoustic frequencies.

At 650 K, a rough ordering temperature for Cu$_3$Au, $k_BT=56.0$ meV and the largest quantum is 30.2 meV, so $x\le0.54$. The limiting free-energy term is $-T\Delta S_\infty/N=-2.70$ meV per atom. The vibrational energy difference is $-0.06$ meV, and half of it, by (d), is the correction to the free energy: $-2.70-0.03=-2.73$ meV, as the full calculation gives.

To judge the effect on ordering, suppose that the crystal passes directly from complete order to complete randomness, with a fixed energy difference $\Delta E$. Equal free energies require $T=\Delta E/\Delta S_{\rm total}$. The ideal configurational entropy is

$$-\tfrac34\ln\tfrac34-\tfrac14\ln\tfrac14=0.562$$

in units of $k_B$ per atom. Including vibration multiplies the transition temperature by $0.562/(0.562+0.048)=0.92$, a reduction of about 8% within this simple picture.

## (h) How far can this number be trusted for a real alloy?

**Solution.** Copper–gold compounds can form where gold bonds meet copper pads in chip packages. The model uses masses close to those of copper and gold, but its springs are assumed. Its entropy is not a measured property of such a joint, which also has composition gradients and stress. Even the sign rests on the assumed springs: to first order in the contrast it is set by $K_{AB}/\sqrt{K_{AA}K_{BB}}$, so it reverses if $K_{AB}$ falls below about 31 N/m, or if the geometric mean of the other two springs rises above $K_{AB}$. Several omissions are comparable with the answer.

**Short-range order.** An alloy that orders on cooling by surrounding atoms with unlike neighbours, as copper–gold does, still shows some of this preference in its disordered phase. With a rough Warren–Cowley parameter of $-0.15$, the number of AB bonds per atom becomes $2.25\times1.15=2.59$, where 2.25 is the uncorrelated value. Direct calculation on partly ordered arrangements then gives $0.026\,k_B$ per atom, 46% below the random result. Bond counting explains most of this: $\tfrac12(0.498)(3-2.59)(0.260)=0.027$. The configurational entropy also falls, so the 8% temperature shift cannot simply be scaled.

**Volume and bond length.** If every frequency varies as $V^{-\gamma}$, the boxed formula gives, for large $N$,

$$\frac{\Delta S}{Nk_B}=3\gamma\ln\frac{V_\beta}{V_\alpha}.$$

With a rough $\gamma=2$, a disordered phase larger by 0.5% gains $0.030\,k_B$ per atom. A 10% mismatch in thermal expansion, for a rough volume coefficient of $5\times10^{-5}\ \mathrm{K^{-1}}$ held constant down to 0 K, amounts to $0.020\,k_B$ at 650 K if $\gamma$ is the same in both phases. If instead the bulk moduli are equal, $\gamma$ differs by 10% as well, and the figure roughly doubles. Lengthening all bonds by 1% would add $0.18\,k_B$, nearly four times the model's result. Copper and gold atoms differ in size by roughly 13%, judged by the lattice constants of the pure metals, so bond lengths in the alloy relax locally. The effect of this relaxation on the entropy has not been calculated here. These figures describe related mechanisms and should not be added.

**Electrons.** The leading electronic entropy of a metal is $(\pi^2/3)k_B^2T$ times its density of states at the Fermi level. For a rough 0.3 states per eV and atom, a 10% difference between the phases gives $0.0055\,k_B$ per atom at 650 K, a smaller effect.

For these numbers the quantum correction at 650 K, about $0.0006\,k_B$ per atom, is about a third of the sampling error and a tenth of the electronic estimate. Within the harmonic model, the high-temperature formula is then the secure part of the calculation; the force constants, bond lengths and degree of order set its accuracy. Anharmonicity at fixed volume has not been estimated. The numerical output lists the remaining intermediate values.

## Table of computed values

```
One mode, x=1: exact s = 1.04065 k_B
One mode, x=1: 1 - ln x = 1.00000 k_B
One mode, x=1: bound x^2/24 = 0.04167 k_B
Unmatched mode, gain per doubling of T = 0.6931 k_B
Stiffness AA, AB, BB = 28, 40, 34 N/m
Masses A, B = 64, 197 u
Atoms = 256, B atoms = 64, modes = 765
Random arrangements = 12
AB bonds per atom, ordered = 3.000
AB bonds per atom, random mean = 2.271
Lowest frequency, ordered = 1.74 THz
Highest frequency, ordered = 7.31 THz
Highest quantum, all arrangements = 30.2 meV
Rough ordering temperature = 650 K
k_B T there = 56.0 meV
Largest x there = 0.539
Entropy difference, limit = 0.0482 k_B/atom
Its standard error = 0.0016 k_B/atom
Entropy difference, limit = 0.400 J/(mol K)
T = 50 K: full harmonic = 0.01158, minus limit = -0.03658 k_B/atom
T = 100 K: full harmonic = 0.03094, minus limit = -0.01721 k_B/atom
T = 200 K: full harmonic = 0.04279, minus limit = -0.00536 k_B/atom
T = 300 K: full harmonic = 0.04566, minus limit = -0.00249 k_B/atom
T = 400 K: full harmonic = 0.04673, minus limit = -0.00142 k_B/atom
T = 650 K: full harmonic = 0.04761, minus limit = -0.00055 k_B/atom
First arrangement, log sum = 0.037897 k_B/atom
First arrangement, calorimetric = 0.037897 k_B/atom
Bond-counting estimate = 0.0471 k_B/atom
108-atom cell = 0.0483 k_B/atom
108-atom standard error = 0.0008 k_B/atom
-T dS (limit) at ordering T = -2.697 meV/atom
Vibrational dF at ordering T = -2.728 meV/atom
Vibrational dU at ordering T = -0.061 meV/atom
Ideal configurational entropy = 0.5623 k_B/atom
Simple shift of ordering temperature = -7.9 %
Rough short-range order parameter = -0.15
dS with short-range order = 0.0260 k_B/atom
Rough Grueneisen parameter = 2.0
Rough volume excess = 0.5 %
Entropy from volume excess = 0.0299 k_B/atom
Rough volume expansion coefficient = 5.0e-05 1/K
Assumed relative mismatch = 10 %
Entropy from expansion mismatch = 0.0195 k_B/atom
Entropy per 1 % longer bonds = 0.1791 k_B/atom
Rough electron density of states = 0.3 1/(eV atom)
Electronic entropy mismatch = 0.0055 k_B/atom
```
